# Cubic force constants of insulators from first-order density-functional responses

## One variable that adjusts itself

Let an energy $W(x,\lambda)$ depend on a control parameter $\lambda$ and on an internal variable $x$ that settles at the minimum, so that $E(\lambda)=\min_x W(x,\lambda)$. Take the minimum at $\lambda=0$ to be $x=0$, with $W_x=0$ and $W_{xx}>0$; subscripts on $W$ are derivatives at that point. Insert $x=\lambda x_1+\lambda^2x_2+\lambda^3x_3+\dots$ and collect the coefficient of $\lambda^3$:

$$E_3=W_xx_3+(W_{xx}x_1+W_{x\lambda})x_2+\tfrac16W_{xxx}x_1^3+\tfrac12W_{xx\lambda}x_1^2+\tfrac12W_{x\lambda\lambda}x_1+\tfrac16W_{\lambda\lambda\lambda}.\tag{1}$$

The first term vanishes because $W_x=0$. The condition $W_x(x(\lambda),\lambda)=0$ at first order in $\lambda$ reads $W_{xx}x_1+W_{x\lambda}=0$, so the bracket multiplying $x_2$ vanishes too. The third-order energy needs the first-order response $x_1$ and explicit derivatives of $W$, but not $x_2$.

In a crystal, $\lambda$ becomes a set of atomic displacements and $x$ becomes the occupied Kohn-Sham orbitals. The additional work comes from their orthonormality and from the dependence of the potential on the density.

## The energy and its stationarity

Let $u_a$ be the displacement of one atom along one direction, with $a$ labelling both. The cubic force constants are

$$\Phi_{abc}=\frac{\partial^3E}{\partial u_a\,\partial u_b\,\partial u_c}.\tag{2}$$

They govern the scattering of one phonon by others at lowest order in the anharmonicity, and are therefore an input to the lattice thermal conductivity.

Consider an insulator with $N_o$ doubly occupied orbitals $\psi_i$, projector $P=\sum_i|\psi_i\rangle\langle\psi_i|$ and density $n(\mathbf r)=2P(\mathbf r,\mathbf r)$. Its energy is the minimum over projectors of rank $N_o$ of

$$\mathcal E[P;u]=2\,\mathrm{Tr}\,P(T+v)+F[n]+E_{\rm ion}(u).\tag{3}$$

Here $T$ is the kinetic energy, $v$ the ionic potential, $F$ the Hartree plus exchange-correlation energy, and $E_{\rm ion}$ the ion-ion energy. The basis does not move with the atoms, as with plane waves. I write $v$ as a local potential; for a nonlocal pseudopotential, integrals such as $\int n\,v$ become traces $2\,\mathrm{Tr}\,Pv$.

The Kohn-Sham Hamiltonian is $H=T+v+\delta F/\delta n$. At the minimum $[H,P]=0$. A nearby projector of the same rank can be written $\tilde P=e^XPe^{-X}$ with $X$ anti-Hermitian, so $\tilde P-P=[X,P]+O(X^2)$. The energy change linear in $X$ is

$$2\,\mathrm{Tr}\,H[X,P]=2\,\mathrm{Tr}\,X[P,H]=0,\tag{4}$$

by cyclic permutation under the trace. What remains is $O(X^2)$.

Now let the atoms move by $u_a=\lambda d_a$. If a trial projector agrees with the true $P(\lambda)$ through order $\lambda^n$, then $X=O(\lambda^{n+1})$ and the energy error is $O(\lambda^{2n+2})$. The energy is therefore correct through order $2n+1$. For $n=1$ this includes the cubic order.

Three conditions enter. The gap must stay open, so that the occupied space has fixed rank and varies smoothly. The self-consistent minimum must be stable, so that the linear response is finite. $F$ must be smooth enough to have a third derivative. In a metal, levels cross the Fermi energy and the argument fails in this form; with smeared occupations, the response of the occupations must be included.

## The first-order response

A superscript $a$ denotes $\partial/\partial u_a$. Differentiating $(H-\varepsilon_i)|\psi_i\rangle=0$ gives

$$(H-\varepsilon_i)|\psi_i^a\rangle=-(V^a-\varepsilon_i^a)|\psi_i\rangle,\qquad V^a=v^a+\int K\,n^a,\tag{5}$$

where $K=\delta^2F/\delta n\,\delta n$. The second part of $V^a$ is the potential created by the density response itself.

The occupied part of $\psi_i^a$ can be dropped. Write it as $\sum_j|\psi_j\rangle c_{ji}$. Orthonormality requires $c_{ij}+c_{ji}^*=0$, and its contribution to $P^a$ is

$$\sum_{ij}|\psi_j\rangle(c_{ji}+c_{ij}^*)\langle\psi_i|=0.$$

We may therefore choose $\langle\psi_j|\psi_i^a\rangle=0$ for all occupied $i,j$. With $P_c=1-P$, equation (5) becomes

$$(H-\varepsilon_i)|\psi_i^a\rangle=-P_cV^a|\psi_i\rangle,\qquad n^a=4\,\mathrm{Re}\sum_i\psi_i^*\psi_i^a.\tag{6}$$

The factor 4 is 2 for spin times 2 from the variation of both $\psi_i$ and $\psi_i^*$. Since $V^a$ contains $n^a$, the two equations are solved together. The gap makes $H-\varepsilon_i$ invertible on the empty states.

## A trial state and its cubic energy

Let $\psi_i^1=\sum_ad_a\psi_i^a$ and take the trial orbitals $\phi_i=\psi_i+\lambda\psi_i^1$. Because of the choice of gauge, their overlap has no linear term:

$$S_{ij}=\delta_{ij}+\lambda^2s_{ij},\qquad s_{ij}=\langle\psi_i^1|\psi_j^1\rangle.$$

Hence $S^{-1}=1-\lambda^2s+O(\lambda^4)$. The projector onto the trial space is $\tilde P=\sum_{ij}|\phi_i\rangle(S^{-1})_{ij}\langle\phi_j|$, and its expansion coefficients are

$$P_1=\sum_i\big(|\psi_i^1\rangle\langle\psi_i|+|\psi_i\rangle\langle\psi_i^1|\big),\tag{7}$$

$$P_2=\sum_i|\psi_i^1\rangle\langle\psi_i^1|-\sum_{ij}|\psi_i\rangle s_{ij}\langle\psi_j|,\tag{8}$$

$$P_3=-\sum_{ij}s_{ij}\big(|\psi_i^1\rangle\langle\psi_j|+|\psi_i\rangle\langle\psi_j^1|\big).\tag{9}$$

$P_1$ is the true first-order change, so the stationarity argument applies. $P_2$ is in general not the true second-order change: it lacks the terms $|\psi_i^2\rangle\langle\psi_i|$ and their conjugates that connect empty with occupied states. By (4), this omission does not affect the cubic energy.

Expand $v=v_0+\lambda v_1+\lambda^2v_2+\lambda^3v_3+\dots$ and set $n_k(\mathbf r)=2P_k(\mathbf r,\mathbf r)$. The $\lambda^3$ part of the first term in (3) is

$$2\,\mathrm{Tr}\big[P_3(T+v_0)+P_2v_1+P_1v_2+P_0v_3\big].$$

The $\lambda^3$ part of $F$ is

$$\int\frac{\delta F}{\delta n}n_3+\iint K\,n_1n_2+\tfrac16F'''[n_1,n_1,n_1].$$

In the middle term the Taylor factor $\tfrac12$ cancels against the two orderings of $n_1$ and $n_2$. The terms with $P_3$ and $n_3$ combine to $2\,\mathrm{Tr}\,P_3H$. Since $H|\psi_i\rangle=\varepsilon_i|\psi_i\rangle$,

$$\mathrm{Tr}\,P_3H=-\sum_{ij}s_{ij}\big(\varepsilon_j\langle\psi_j|\psi_i^1\rangle+\varepsilon_i\langle\psi_j^1|\psi_i\rangle\big)=0.\tag{10}$$

The term $\iint Kn_1n_2$ equals $2\,\mathrm{Tr}\,P_2\!\int\!Kn_1$, which turns $v_1$ into $V_1=v_1+\int Kn_1$. Thus

$$E_3=2\,\mathrm{Tr}\,P_2V_1+\int n_1v_2+\int n_0v_3+\tfrac16F'''[n_1,n_1,n_1]+E_{\rm ion,3}.\tag{11}$$

To reach individual force constants, use $V_1=\sum_bd_bV^b$, $v_2=\tfrac12\sum_{bc}d_bd_cv^{bc}$, $v_3=\tfrac16\sum_{abc}d_ad_bd_cv^{abc}$ and $E_3=\tfrac16\sum_{abc}\Phi_{abc}d_ad_bd_c$. Multiply (11) by 6. A symmetric tensor is fixed by its cubic form, so each coefficient has to be symmetrized in $a,b,c$. The first term has the prefactor 12; averaging over 6 permutations leaves 2 for each. The second has $6\times\tfrac12=3$, shared among 3 distinct choices. The result is

$$\begin{aligned}\Phi_{abc}={}&2\sum_{6\,\rm perm}\Big[\sum_i\langle\psi_i^a|V^b|\psi_i^c\rangle-\sum_{ij}\langle\psi_i^a|\psi_j^c\rangle\langle\psi_j|V^b|\psi_i\rangle\Big]\\&+\int\big(n^av^{bc}+n^bv^{ca}+n^cv^{ab}\big)+\int n\,v^{abc}\\&+F'''[n^a,n^b,n^c]+E_{\rm ion}^{abc}.\end{aligned}\tag{12}$$

No second-order orbital appears. "First-order responses alone" means that these are the only responses required. The ground state, explicit derivatives of $v$ and $E_{\rm ion}$, and the third functional derivative of $F$ are needed as well. The Hartree energy is quadratic in $n$ and drops out of $F'''$. For a local functional $\int f(n)$ the term is $\int f'''(n)\,n^an^bn^c$.

For $M$ displacements there are $M$ first-order problems, whereas the second-order orbitals would require $M(M+1)/2$ further ones.

## Two limits and two invariances

**Independent electrons.** Set $F=0$, take one doubly occupied orbital and a potential linear in $\lambda$. Then (11), without the ion-ion term, reduces to

$$E_3=2\langle\psi^1|\,v_1-\langle\psi|v_1|\psi\rangle\,|\psi^1\rangle,$$

which is ordinary third-order perturbation theory with a factor 2 for spin. The subtracted term in (12) is the many-orbital form of the mean potential removed here.

**Frozen electrons.** If all responses are set to zero, only $\int n\,v^{abc}$ and $E_{\rm ion}^{abc}$ survive. When $v$ is a sum of atomic potentials, the first of these vanishes unless $a,b,c$ belong to the same atom. Any electronic contribution that couples different atoms then comes from the response.

**Occupied rotations.** Replace $\psi_i$ by $\sum_j\psi_jU_{ji}$ with a constant unitary $U$, and $\psi_i^a$ likewise. The first sum in (12) is a trace over $i$; the second is the trace of a product of two matrices that both transform with $U$. Both are unchanged.

**Translation.** Moving all atoms together by $t$ leaves $E$ unchanged for any $u$. Differentiating $E(u+t)=E(u)$ with respect to $t$, and then twice with respect to $u$, gives $\sum_c\Phi_{abc}=0$, with $c$ running over all atoms for one direction.

## Phonon wavevectors

Displace the atoms in a wave whose phase in the cell at $\mathbf R$ is $e^{i\mathbf q\cdot\mathbf R}$. Then $V^{\mathbf q}(\mathbf r+\mathbf R)=e^{i\mathbf q\cdot\mathbf R}V^{\mathbf q}(\mathbf r)$, so in (6) it couples an occupied state at $\mathbf k$ with empty states at $\mathbf k+\mathbf q$. Once the phase is factored out, the problem is periodic in the primitive cell, and the density response contains only wavevectors $\mathbf q+\mathbf G$, where $\mathbf G$ is a reciprocal lattice vector.

For a complex wave the bra in (12) needs care. A real displacement has amplitudes $u_{-\mathbf q}=u_{\mathbf q}^*$, so

$$\langle\psi^1|=\sum_{\mathbf q}u_{\mathbf q}^*\langle\psi^{\mathbf q}|=\sum_{\mathbf q}u_{\mathbf q}\langle\psi^{-\mathbf q}|.$$

The bra that belongs to $u_{\mathbf q}$ is therefore formed from the response at $-\mathbf q$.

Moving the origin by $\mathbf R$ multiplies $\Phi(\mathbf q_1,\mathbf q_2,\mathbf q_3)$ by $e^{i(\mathbf q_1+\mathbf q_2+\mathbf q_3)\cdot\mathbf R}$ but cannot change the energy. Hence $\Phi$ vanishes unless $\mathbf q_1+\mathbf q_2+\mathbf q_3=\mathbf G$.

In a polar insulator, a long-wavelength longitudinal phonon also creates a macroscopic electric field. The limit $\mathbf q\to0$ then depends on direction, and the field must be treated as a separate perturbation.

## A one-dimensional crystal

The example is a chain with period 0.5 nm, held fixed. Atom A sits at the cell origin and B at its centre, 0.25 nm away. Each ion has charge $+e$, spread as a Gaussian of width 0.042 nm, and there are two electrons per cell. All charges interact through a Coulomb law softened at 0.053 nm. B has an additional Gaussian well 19.3 eV deep, and A and B repel through $Q\,e^{-r^2/2\rho^2}$ with $Q=106$ eV and $\rho=0.0794$ nm. The exchange-correlation energy density is a model form, $f(n)=-Cn^2/(1+Bn)$. Well and repulsion were adjusted to give a Kohn-Sham gap of 3.40 eV and a zone-centre optical phonon of 67.9 meV. The calculation uses a supercell of six cells; the remaining parameters are in the numerical output.

For an A atom and the B atom to its right, with one derivative on A and two on B, the terms of (12) in eV/nm³ are, in the order orbital, $n^av^{bc}$, exchange-correlation, ion-ion:

$$-2885-4132+697+35118=28798.\tag{13}$$

The term $\int n\,v^{abc}$ is zero because two atoms are involved. The result is 28.8 eV/Å³. Most of it is the assumed repulsion, whose contribution is minus its third derivative at $r=0.25$ nm:

$$\frac{Q}{\rho^3}\Big[\frac{r^3}{\rho^3}-\frac{3r}{\rho}\Big]e^{-r^2/2\rho^2}\approx3.24\times10^4\ \text{eV/nm}^3.$$

The three response terms sum to $-6320$ eV/nm³, or 22% of the total in magnitude.

Two neighbouring B atoms have no core repulsion between them. With one derivative on the right-hand atom and two on the left-hand one (exchanging these roles reverses the sign), the same sum is

$$1037-986-348-151=-448\ \text{eV/nm}^3,\tag{14}$$

or $-0.448$ eV/Å³. The orbital and curvature terms nearly cancel, and the exchange-correlation term is the largest part of what remains. Omitting it would change the constant by more than three quarters of its value.

Second differences of the energy gradient (minus the force) from self-consistent calculations at displaced positions give 28797.62 and $-448.48$ eV/nm³, the same as (12) to all printed digits. The comparison was also made along three random directions at each of two geometries, one symmetric and one distorted; the largest deviation was $3.3\times10^{-4}$ eV/nm³. Going from six to ten cells changes the two constants by 0.014% and 0.26%.

The theorem can also be seen in the energy. Move one B atom by 0.0053 nm in either direction and average the errors relative to the self-consistent energy. Frozen orbitals give an error of 114 meV; orbitals corrected to first order give 0.275 meV. Halving the displacement yields error orders of 1.999 and 3.998, as expected for $n=0$ and $n=1$. Adding an arbitrary second-order admixture of empty states changes the energy at order 3.998. The averaging removes odd powers, so the cubic order itself is tested by the force differences.

## From force constants to phonon scattering

In terms of phonon operators, the displacement of atom $\kappa$ in cell $l$ is

$$u_{l\kappa}=\sum_{q\nu}\sqrt{\frac{\hbar}{2NM_\kappa\omega_{q\nu}}}\,e_\kappa(q\nu)\,e^{iqR_l}\big(a_{q\nu}+a^\dagger_{-q\nu}\big).\tag{15}$$

Here $N$ is the number of cells. Three such factors give $N^{-3/2}$, and the sum over equivalent origins gives $N$, so the matrix element $V_3$ in $\tfrac16\sum V_3(a+a^\dagger)^3$ scales as $N^{-1/2}$. For two acoustic phonons at $q=\tfrac16(2\pi/a)$ and an optical one at $\tfrac13(2\pi/a)$, with masses of 70 and 14 u, $\sqrt N|V_3|=0.039$ meV. This process conserves crystal momentum but not energy: $2\times14.94=29.88$ meV, against 71.14 meV. It is thus no allowed decay in lowest-order perturbation theory. The acoustic branch of this chain reaches only about 32 meV, less than half the lowest optical energy, so none of its optical phonons can decay into two acoustic ones. A thermal conductivity limited by three-phonon scattering needs triplets that satisfy both conditions; it is not computed here.

The cubic term is the first of a series. To estimate the size of the next term, treat one A-B pair as a single oscillator with the frequency of the zone-centre mode. At 400 K, a temperature relevant to a hot chip, its rms relative displacement is

$$r=\sqrt{\frac{\hbar}{2\mu\omega}\coth\frac{\hbar\omega}{2k_BT}}=0.0059\ \text{nm},\tag{16}$$

with reduced mass $\mu=70\times14/84=11.7$ u. In a crystal of $N$ cells, the zone-centre mode alone contributes only $r^2/N$ to the mean square, because of the factor $1/N$ under the root in (15). The single oscillator ignores the spread of phonon frequencies; the softer modes of the chain make the pair's actual displacement larger: a sum over all modes of the chain gives about 0.007 nm, so (16) is low by roughly a fifth. If one A-B pair moves by this amount with its centre of mass and all other atoms fixed, the quartic energy is 14% of the cubic one. This ratio depends on the pattern of motion. Here the light atom B carries most of the displacement, so one of its bonds shortens while the other lengthens and their cubic energies partly cancel. At the same relative displacement the ratio is 6% if A and B move by equal amounts and about 4% if only one bond changes length appreciably, while for B moving alone the cubic energy vanishes by symmetry. The figure gives an order of magnitude, not a bound. Thermal carriers are negligible in this intrinsic model, with $e^{-E_g/2k_BT}=4\times10^{-22}$. The phonon energy is 2% of the gap, which supports the adiabatic treatment.

The gap, period, masses and optical phonon energy lie roughly in the range of gallium nitride, a semiconductor used in power devices that must carry heat away. The model is not a calculation of that material: GaN is three-dimensional, and its bonds, near 0.2 nm, are shorter than the 0.25 nm used here. The value in (13) mainly reflects the chosen repulsion and should not be transferred to GaN. Real GaN also breaks the assumption of no macroscopic field. With a rough effective charge of 2.7, a dielectric constant of 5.4 and a volume of 0.023 nm³ per formula unit, $\omega_{LO}^2=\omega^2+Z^{*2}e^2/(\varepsilon_0\varepsilon_\infty\mu\Omega)$ raises the optical phonon from 68 to about 92 meV. At fixed $\Phi$ and fixed mode pattern, the factor $\omega^{-1/2}$ in (15) would lower a matrix element with one such phonon by about 14%. The field's own contribution to $\Phi$ is not included in this estimate.

## Computed results

```
lattice period: 0.500 nm; cells in supercell: 6
grid spacing: 0.02083 nm
softening length: 0.05292 nm
ion charge width: 0.04233 nm
well width on B: 0.05292 nm
core repulsion width: 0.07938 nm
xc parameter C: 1.43996 eV nm
xc parameter B: 0.10584 nm
well depth on B: 19.3 eV
core repulsion strength: 106 eV
masses A, B: 70, 14 u
Kohn-Sham gap: 3.402 eV
zone-centre optical phonon: 67.88 meV
A0 B0 B0 orbital response: -2885.14 eV/nm^3
A0 B0 B0 potential curvature: -4132.04 eV/nm^3
A0 B0 B0 static density: 0.00 eV/nm^3
A0 B0 B0 third xc derivative: 696.69 eV/nm^3
A0 B0 B0 ion-ion: 35118.11 eV/nm^3
A0 B0 B0 total, first-order responses: 28797.62 eV/nm^3
A0 B0 B0 total, force differences: 28797.62 eV/nm^3
A0 B0 B0 total converted: 28.7976 eV/angstrom^3
A0 B0 B0 total, 10 cells: 28801.61 eV/nm^3
B1 B0 B0 orbital response: 1036.91 eV/nm^3
B1 B0 B0 potential curvature: -985.93 eV/nm^3
B1 B0 B0 static density: 0.00 eV/nm^3
B1 B0 B0 third xc derivative: -348.44 eV/nm^3
B1 B0 B0 ion-ion: -151.02 eV/nm^3
B1 B0 B0 total, first-order responses: -448.48 eV/nm^3
B1 B0 B0 total, force differences: -448.48 eV/nm^3
B1 B0 B0 total converted: -0.4485 eV/angstrom^3
B1 B0 B0 total, 10 cells: -449.64 eV/nm^3
largest cubic test deviation: 3.3e-04 eV/nm^3
largest cubic sum-rule residue: 1.4e-04 eV/nm^3
error order, frozen orbitals: 1.999
error order, first-order orbitals: 3.998
order of change by second-order admixture: 3.998
trial displacement of B0: 0.00529 nm
energy error there, frozen: 113.9439 meV
energy error there, first-order: 0.275487 meV
acoustic phonon, q = 1/6 (2pi/a): 14.94 meV
optical phonon, q = 1/3 (2pi/a): 71.14 meV
sqrt(N)*|three-phonon element|: 0.039 meV
temperature of use: 400 K
rms relative displacement: 0.00591 nm
quartic/cubic energy at rms displacement: 0.143
thermal carrier factor exp(-gap/2kT): 3.7e-22
optical phonon energy / gap: 0.0200
rough polar inputs: Z*=2.7, eps=5.4, volume=0.023 nm^3
optical phonon with polar field, rough: 92 meV
```
